\section*{Pair production from bremsstrahlung: energy sharing and the 9/7 conversion length}

\section{A photon and an electron enter the same material}

A fast electron passing an atom can radiate a photon. A fast photon passing the same atom can turn into an electron and a positron. Repeated in matter, these two events build a shower, whose growth depends on two questions. How does the photon energy divide between the members of the pair? How far does a photon travel before converting, compared with the distance over which an electron radiates its energy?

Units are $\hbar=c=1$, with $\alpha=e^2/4\pi$, electron mass $m$ and $r_e=\alpha/m$. The atom is static, neutral and spherical: a point nucleus of charge number $Z$ and electrons whose number density has form factor $F(q)$, $F(0)=Z$. An electron in it has potential energy
\begin{equation}
\tilde U(q)=-\frac{4\pi Z\alpha}{q^2}\,g(q),\qquad g=1-\frac{F}{Z}.
\end{equation}
We work to first order in $\tilde U$ ($Z\alpha\ll1$) and leave out excitation of the atomic electrons. Bremsstrahlung is $E_1\to E_2+k$, with $y=k/E_1$. Pair production is $\omega\to E_-+E_+$, with $x=E_-/\omega$. All energies are far above $m$. The smallest momentum transfers are
\begin{equation}
\delta_{\rm br}=\frac{m^2k}{2E_1E_2},\qquad
\delta_{\rm pair}=\frac{m^2\omega}{2E_+E_-}=\frac{m^2}{2\omega x(1-x)} .
\end{equation}
Complete screening means $\delta a\ll1$, where $a$ is the screening length defined by
\begin{equation}
\ln a=\lim_{Q\to\infty}\left[\int_0^Q g^2\frac{dq}{q}-\ln Q\right].\label{a}
\end{equation}
We also use $a\gg1/m$.

\section{First derivation: crossing the amplitude}

\subsection{Bremsstrahlung}

Put the $z$ axis along the photon. Let $\mathbf u,\mathbf v$ be the transverse momenta of the incoming and outgoing electron, so $\mathbf q=\mathbf v-\mathbf u$; the longitudinal transfer, of order $\delta$, is dropped. With $A_p=m^2+p^2$, expanding $p_z\simeq E-A_p/2E$ gives $2p_1\!\cdot k=kA_u/E_1$ and $2p_2\!\cdot k=kA_v/E_2$. For a real polarization $\epsilon=(0,\mathbf e)$ the two diagrams, without coupling factors, are
\begin{equation}
M=\bar u_2\left[\frac{\slashed\epsilon(\slashed p_2+\slashed k+m)\gamma^0}{2p_2\cdot k}-\frac{\gamma^0(\slashed p_1-\slashed k+m)\slashed\epsilon}{2p_1\cdot k}\right]u_1 .
\end{equation}
The Dirac equation gives $\bar u_2\slashed\epsilon(\slashed p_2+m)=-2\mathbf v\!\cdot\!\mathbf e\,\bar u_2$ and $(\slashed p_1+m)\slashed\epsilon u_1=-2\mathbf u\!\cdot\!\mathbf e\,u_1$.

Split each spinor as $u=\chi+\xi$, with $\alpha_3\chi=\chi$ and $\alpha_3\xi=-\xi$. Projecting the Dirac equation on $\alpha_3=-1$ gives
\begin{equation}
\xi=\frac{\boldsymbol\alpha\cdot\mathbf p_\perp+\beta m}{2E}\,\chi .\label{small}
\end{equation}
Since $\slashed k=k(\gamma^0-\gamma^3)$, the remaining terms are
\begin{align}
\bar u_2\slashed\epsilon\slashed k\gamma^0u_1&=-k\,u_2^\dagger\,\boldsymbol\alpha\!\cdot\!\mathbf e\,(1+\alpha_3)u_1
=-\frac{k}{E_2}\chi_2^\dagger(\boldsymbol\alpha\!\cdot\!\mathbf v+\beta m)\boldsymbol\alpha\!\cdot\!\mathbf e\,\chi_1,\\
\bar u_2\gamma^0\slashed k\slashed\epsilon u_1&=-k\,u_2^\dagger(1+\alpha_3)\boldsymbol\alpha\!\cdot\!\mathbf e\,u_1
=-\frac{k}{E_1}\chi_2^\dagger\,\boldsymbol\alpha\!\cdot\!\mathbf e\,(\boldsymbol\alpha\!\cdot\!\mathbf u+\beta m)\chi_1 .
\end{align}
Here $\boldsymbol\alpha\cdot\mathbf e$ reverses $\alpha_3$ and therefore joins a large to a small component. Therefore
\begin{align}
M=\frac1k\chi_2^\dagger\Big\{&-\frac{2E_2\mathbf v\!\cdot\!\mathbf e+k(\boldsymbol\alpha\!\cdot\!\mathbf v+\beta m)\boldsymbol\alpha\!\cdot\!\mathbf e}{A_v}\nonumber\\
&+\frac{2E_1\mathbf u\!\cdot\!\mathbf e-k\boldsymbol\alpha\!\cdot\!\mathbf e(\boldsymbol\alpha\!\cdot\!\mathbf u+\beta m)}{A_u}\Big\}\chi_1 .
\end{align}
Use $(\boldsymbol\alpha\!\cdot\!\mathbf v)(\boldsymbol\alpha\!\cdot\!\mathbf e)=\mathbf v\!\cdot\!\mathbf e+i\Sigma_3(\mathbf v\times\mathbf e)_z$, the opposite sign of the second term for the reversed order, $\boldsymbol\alpha\beta=-\beta\boldsymbol\alpha$, and $2E_2+k=2E_1-k=E_1+E_2$. Then
\begin{equation}
M=-\frac1k\chi_2^\dagger\left[(E_1+E_2)\mathbf D\!\cdot\!\mathbf e+ik\Sigma_3(\mathbf D\times\mathbf e)_z+kmS\,\beta\boldsymbol\alpha\!\cdot\!\mathbf e\right]\chi_1,
\end{equation}
where $\mathbf D=\mathbf v/A_v-\mathbf u/A_u$ and $S=1/A_v-1/A_u$.

The three spin structures do not interfere in the spin sum. With $\chi^\dagger\chi\simeq2E$ that sum supplies $2(2E_1)(2E_2)$. The two polarizations give $D^2$ from each of the first two terms and $2S^2$ from the third. Since $(E_1+E_2)^2+k^2=2(E_1^2+E_2^2)$,
\begin{equation}
W_{\rm br}=\frac{16E_1E_2}{k^2}\left[(E_1^2+E_2^2)D^2+k^2m^2S^2\right].\label{wbr}
\end{equation}

\subsection{Crossing}

An incoming electron of momentum $p_1$ becomes an outgoing positron by $p_1\to-p_+$, and the emitted photon becomes absorbed by $k\to-k$. Thus $E_1\to-E_+$ and $\mathbf u\to-\mathbf w$, with $\mathbf w$ the positron's transverse momentum. The spin sum changes from $\slashed p_1+m$ to $-\slashed p_++m=-(\slashed p_+-m)$, while the positron sum is $\slashed p_+-m$. One overall minus sign must therefore be removed. The sums are rational in the momenta, so the continuation is unambiguous:
\begin{equation}
W_{\rm pair}=\frac{16E_+E_-}{\omega^2}\left[(E_+^2+E_-^2)D^2+\omega^2m^2S^2\right],
\end{equation}
now with $\mathbf D=\mathbf v/A_v+\mathbf w/A_w$, $S=1/A_v-1/A_w$ and $\mathbf q=\mathbf v+\mathbf w$. A direct calculation with electron and positron spinors agrees with the crossed trace, as tested at one generic set of moderate energies.

Phase space is not obtained by crossing. For the pair, averaging over two polarizations,
\begin{equation}
d\sigma=\frac{1}{2\omega}\,\frac{4\pi\alpha\,\tilde U^2W_{\rm pair}}{2}\,
\frac{2\pi\,dE_-\,d^2v\,d^2w}{(2\pi)^6\,4E_+E_-}.
\end{equation}
For bremsstrahlung, average over two electron spins and use $d^3k=k^2dk\,d^2u/E_1^2$, because $\mathbf u$ measures the photon angle:
\begin{equation}
d\sigma=\frac1{2E_1}\,\frac{4\pi\alpha\,\tilde U^2W_{\rm br}}{2}\,
\frac{2\pi\,k^2dk\,d^2u\,d^2v}{(2\pi)^6\,4E_2k\,E_1^2}.
\end{equation}
The numerical factors combine to $2Z^2\alpha^3/\pi^2$ in both. With $X=x^2+(1-x)^2$,
\begin{align}
\frac{d\sigma}{dx}&=\frac{2Z^2\alpha^3}{\pi^2}\int\!d^2q\,d^2v\,\frac{g^2}{q^4}\left[XD^2+m^2S^2\right],\label{pairint}\\
y\frac{d\sigma}{dy}&=\frac{2Z^2\alpha^3}{\pi^2}\int\!d^2q\,d^2v\,\frac{g^2}{q^4}\left\{[1+(1-y)^2]D^2+y^2m^2S^2\right\}.\label{brint}
\end{align}
In the pair case the change $\mathbf w=-\mathbf u$ gives $\mathbf D$ and $S$ the same form as before.

\subsection{Transverse integrals}

At fixed $\mathbf q$, write $A=A_u$, $A'=A_v$. From $2\mathbf u\cdot\mathbf v=A+A'-2m^2-q^2$,
\begin{equation}
D^2=-\frac{m^2}{A^2}-\frac{m^2}{A'^2}+\frac{2m^2+q^2}{AA'} .
\end{equation}
We need $\int d^2v/A^2=\pi/m^2$ and, combining the denominators with a parameter $t$,
\begin{equation}
\int\frac{d^2v}{AA'}=\frac{\pi}{m^2}j,\qquad j=\int_0^1\frac{m^2\,dt}{m^2+\tau q^2},\quad\tau=t(1-t).
\end{equation}
Hence
\begin{equation}
I_S=\int m^2S^2d^2v=2\pi(1-j),\qquad
I_D=\int D^2d^2v=-I_S+\frac{\pi q^2}{m^2}j .
\end{equation}
For $q\ll m$, $j\simeq1-q^2/6m^2$, so $I_S\simeq\pi q^2/3m^2$ and $I_D\simeq2\pi q^2/3m^2$. This two-to-one ratio fixes the sharing law:
\begin{equation}
\frac{2X+1}{3}=1-\frac43x(1-x),\qquad X=1-2x(1-x).
\end{equation}
The factor $q^2$ turns $d^2q/q^4$ into $dq/q$: for $1/a\ll q\ll m$, equal intervals of $\ln q$ contribute equally, giving a logarithm. The contribution falls off gradually towards both ends of this range.

To obtain its constant, split at $q_0$ with $1/a\ll q_0\ll m$. Below $q_0$, the small-$q$ forms and Eq.~(\ref{a}) give $\ln(q_0a)$ times the slope. Above it $g=1$, and with $\ell=\ln(m/q_0)$
\begin{equation}
\int_{q_0}^\infty\frac{dq}{q}\,\frac{m^2}{m^2+\tau q^2}=\ell-\tfrac12\ln\tau .
\end{equation}
The required averages are $\int_0^1\ln\tau\,dt=-2$, $\int_0^1\tau\,dt=1/6$ and $\int_0^1\tau\ln\tau\,dt=2(-\frac14+\frac19)=-\frac5{18}$. Since $1-j=\int_0^1\tau q^2dt/(m^2+\tau q^2)$,
\begin{align}
\int_{q_0}^\infty\frac{I_S}{q^3}dq&=\frac{2\pi}{m^2}\left(\frac\ell6+\frac5{36}\right)=\frac{\pi}{3m^2}\left(\ell+\frac56\right),\\
\int_{q_0}^\infty\frac{I_D}{q^3}dq&=\frac{\pi}{m^2}(\ell+1)-\frac{\pi}{3m^2}\left(\ell+\frac56\right)=\frac{2\pi}{3m^2}\left(\ell+\frac{13}{12}\right).
\end{align}
Adding the lower range replaces $\ell$ by $\ln(ma)$; $q_0$ cancels. Define $\Lambda=1+\ln(ma)$ and $N=4\alpha Z^2r_e^2$. Equations~(\ref{pairint}) and (\ref{brint}) become
\begin{align}
\frac{d\sigma}{dx}&=N\left\{\left[1-\tfrac43x(1-x)\right]\Lambda-\tfrac19x(1-x)\right\},\label{pair}\\
y\frac{d\sigma}{dy}&=N\left\{\left[\tfrac43-\tfrac43y+y^2\right]\Lambda+\tfrac19(1-y)\right\}.\label{brems}
\end{align}
The stated sharing law is thus the coefficient of the large logarithm. It falls from 1 at the ends to $2/3$ at equal sharing. Very near $x=0$ or 1, however, $\delta_{\rm pair}$ grows and complete screening fails at any finite $\omega$.

\subsection{The two lengths}

For $n$ atoms per volume, the photon conversion length is $\lambda=1/(n\sigma_{\rm pair})$. The radiation length is defined by the mean fractional energy loss, $1/X_0=n\int_0^1y(d\sigma/dy)dy$. The weight $y$ removes the soft-photon divergence of the photon number. Integrating,
\begin{equation}
\frac1{n\lambda}=N\left(\frac79\Lambda-\frac1{54}\right),\qquad
\frac1{nX_0}=N\left(\Lambda+\frac1{18}\right),
\end{equation}
and therefore
\begin{equation}
\frac\lambda{X_0}=\frac{\Lambda+1/18}{7\Lambda/9-1/54}
=\frac97\left[1+\frac{5}{63\Lambda}+O(\Lambda^{-2})\right].\label{ratio}
\end{equation}
The value $9/7$ is a leading-logarithm result.

\subsection{Magnesium}

Magnesium has $Z\alpha=0.088$, so first order in the potential is reasonable: keeping the scattering phase to all orders lowers $\Lambda$ by about 0.009 and the cross section by 0.2\%, which is not included below. A restricted Hartree--Fock density of the free atom in the def2-TZVP basis gives $a=0.201$ bohr, or $ma=27.5$. Quadruple-zeta bases leave these values unchanged; correlated densities raise $\Lambda$ by 0.001--0.002, and avoiding the split at $q_0$ raises it by 0.001, so its last two digits below are kept only for the arithmetic. Thus $\Lambda=1+3.3145=4.3145$, and
\begin{equation}
\frac{\lambda}{X_0}=\frac{4.3145+0.0556}{3.3557-0.0185}=\frac{4.370}{3.337}=1.310,
\end{equation}
about 1.85\% above $9/7=1.286$. With $N=0.3338$ barn, the pair cross section is $0.3338\times3.337=1.114$ barn per atom. The model radiation length is $27.7\ \mathrm{g/cm^2}$, and the conversion length $1/(n\sigma_{\rm pair})$ is $36.2\ \mathrm{g/cm^2}$. The cross section and both lengths are high-energy limits of the model, with complete screening assumed at every energy share. They omit the contribution of excited atomic electrons, which adds about 10\% to both cross sections, shortening the lengths to about 25 and $33\ \mathrm{g/cm^2}$ while barely changing their ratio; they are not measured values.

The sharing is broad. In leading logarithm, one partner takes more than three quarters of the energy in 55\% of conversions; a flat distribution would give 50\%.

Spectra integrated from the full tree amplitudes at 25.55 GeV, with the longitudinal transfer retained, agree with Eqs.~(\ref{pair}) and (\ref{brems}) within 1\% at three energy shares each. At equal sharing the full result is within about 0.1\% of the formula, most of the gap coming from ending the integration at $q=50m$. At 0.511 GeV it is about 3\% below: there $\omega=1000m$, $\delta=0.002m$ and $\delta a=0.055$, so screening is less complete. Equal sharing reaches $\delta a=0.01$ at 2.8 GeV. The totals converge more slowly, because screening is incomplete near the ends: the pair cross section is about 2\% below its limit at 2.8 GeV and about 9\% below at 0.511 GeV, where $\lambda/X_0$ is about 1.33 and 1.39.

\section{Second derivation: a pair frozen during the passage}

\subsection{The pair already present in the photon}

Before it meets the atom, a photon has a small amplitude to be a pair with transverse momenta $\mathbf v$ and $-\mathbf v$. First-order perturbation theory needs the energy mismatch
\begin{equation}
E_-+E_+-\omega=\frac{A_v}{2E_-}+\frac{A_v}{2E_+}=\frac{\omega A_v}{2E_+E_-},\label{gap}
\end{equation}
and the vertex $u^\dagger\boldsymbol\alpha\!\cdot\!\mathbf e\,v_+$, where $v_+$ is the positron spinor. Its Dirac equation, $E_+v_+=(\boldsymbol\alpha\cdot\mathbf p_+-\beta m)v_+$, gives a small component $(-\boldsymbol\alpha\cdot\mathbf v-\beta m)\chi_+/2E_+$. Together with Eq.~(\ref{small}) for the electron, the vertex is
\begin{equation}
\frac{\chi_-^\dagger\left[(E_+-E_-)\mathbf v\!\cdot\!\mathbf e+i\omega\Sigma_3(\mathbf v\times\mathbf e)_z+\omega m\beta\boldsymbol\alpha\!\cdot\!\mathbf e\right]\chi_+}{2E_+E_-}.
\end{equation}
No bremsstrahlung amplitude has been used. Divide by Eq.~(\ref{gap}), square, and include $4\pi\alpha$, the normalization $1/(8\omega E_+E_-)$, the polarization average and $d^2v\,dE_-/(2\pi)^3$. The spin sum is $16E_+E_-[(E_+^2+E_-^2)v^2+\omega^2m^2]$, so the pair probability is
\begin{equation}
dP=\frac{\alpha}{2\pi^2}\,dx\,d^2v\,\frac{Xv^2+m^2}{A_v^2}.\label{P}
\end{equation}

\subsection{Passage through the atom}

If $1/\delta$ is large compared with the range of the potential, the mismatch has no time to change the pair within the atom. The length $a$, defined by the logarithmic integral in Eq.~(\ref{a}), can be much smaller than that range: in magnesium it is 0.20 bohr, while the mean radius of the outer shell is about 3.3 bohr. Thus $\delta a\ll1$ states the condition only up to a numerical factor. In magnesium that factor is about 3, not the ratio 16 of the two lengths: the logarithm drops by about $3\delta a$, because $g^2$ is small at the momenta that probe the outer shell. At 0.511 GeV, where $\delta$ times 3.3 bohr is 0.9, equal sharing loses only about 3\%. Each particle keeps its transverse position $\mathbf b$ and acquires a phase. The electron's is $-\chi(\mathbf b)$, with $\chi=\int U\,dz$; the positron's has the opposite sign. An unaltered pair amplitude simply belongs to the outgoing photon. Real pairs come from the change $e^{-i[\chi(\mathbf b_-)-\chi(\mathbf b_+)]}-1$. To first order in $U$, its square integrated over the atom's position is, for separation $\boldsymbol\rho$,
\begin{equation}
\sigma_\rho=\int\frac{d^2q}{(2\pi)^2}\tilde U^2\,2(1-\cos\mathbf q\cdot\boldsymbol\rho)
\simeq4\pi Z^2\alpha^2\rho^2L .\label{dip}
\end{equation}
The last form uses the angular average $2(1-\cos\mathbf q\cdot\boldsymbol\rho)\to q^2\rho^2/2$ for $q\rho\ll1$. The integral ends at $q\sim1/\rho\sim m$, so $L=\ln(ma)$ up to a constant of order one.

Position $\boldsymbol\rho$ is conjugate to $\mathbf v$, so the mean of $\rho^2$ is an integral of squared gradients of the momentum amplitudes:
\begin{align}
\int d^2v\,m^2\left|\nabla\frac1{A_v}\right|^2&=4m^2\!\int\!\frac{v^2d^2v}{A_v^4}=\frac{2\pi}{3m^2},\\
\int d^2v\sum_{ij}\left(\partial_i\frac{v_j}{A_v}\right)^2&=\int d^2v\left(\frac2{A_v^2}-\frac{4v^2}{A_v^3}+\frac{4v^4}{A_v^4}\right)=\frac{4\pi}{3m^2}.
\end{align}
Combining these with Eqs.~(\ref{P}) and (\ref{dip}),
\begin{equation}
\frac{d\sigma}{dx}=\frac{\alpha}{2\pi^2}\,4\pi Z^2\alpha^2L\,\frac{2\pi}{3m^2}(2X+1)
=NL\left[1-\frac43x(1-x)\right].
\end{equation}

\subsection{The electron and the length ratio}

An electron likewise carries an electron--photon component. In the photon-axis frame both electron momenta have transverse part $\mathbf v$ at the vertex. Equation~(\ref{small}) gives the numerator $(E_1+E_2)\mathbf v\!\cdot\!\mathbf e+ik\Sigma_3(\mathbf v\times\mathbf e)_z+km\beta\boldsymbol\alpha\!\cdot\!\mathbf e$ over $2E_1E_2$, and the mismatch is $kA_v/2E_1E_2$. If the parent has no transverse momentum, the photon has $\boldsymbol\kappa=-y\mathbf v$, so $d^2\kappa=y^2d^2v$ and
\begin{equation}
dP=\frac{\alpha}{2\pi^2}\frac{dy}{y}d^2v\,\frac{[1+(1-y)^2]v^2+y^2m^2}{A_v^2}.
\end{equation}
The undivided electron sits at the energy-weighted centre $\mathbf b_c=y\mathbf b_\gamma+(1-y)\mathbf b_e$. Radiation comes from the phase difference between $\mathbf b_e$ and $\mathbf b_c$. Their separation $y(\mathbf b_e-\mathbf b_\gamma)$ is conjugate to $\mathbf v$, so the same $\sigma_\rho$ applies:
\begin{equation}
y\frac{d\sigma}{dy}=\frac{NL}{3}\left\{2[1+(1-y)^2]+y^2\right\}=NL\left(\frac43-\frac43y+y^2\right).
\end{equation}
Its integral is $NL$, while the pair integral is $7NL/9$. Hence $\lambda/X_0=9/7$ in leading logarithm.

\section{What each derivation assumes}

Both calculations use high energy, small $Z\alpha$, a static atom and $\delta a\ll1$, but these enter at different places. The first starts from the complete tree amplitude. If $\delta a$ is not small, one can return to that amplitude and keep the longitudinal transfer. It relies on analytic continuation, with the fermion sign and phase space handled separately.

The second needs no continuation from one process to the other. It assumes from the outset that transverse positions are frozen, and therefore cannot describe incomplete screening without revision. First order in $U$ enters only when the phase factors are expanded.

The missing constant in the second derivation comes from the approximation in Eq.~(\ref{dip}), not from the frozen picture. Keeping $2(1-\cos\mathbf q\cdot\boldsymbol\rho)=|e^{i\mathbf q\cdot\boldsymbol\rho}-1|^2$ shifts the momentum amplitude by $\mathbf q$ and subtracts the original. This reproduces $D^2$ and $m^2S^2$, with the prefactor of Eq.~(\ref{pairint}), and hence $\Lambda$.

Turning cross sections into lengths adds an assumption common to both: the atoms act independently. The process extends over a distance of order $1/\delta$, which is $100a\simeq20$ bohr when $\delta a=0.01$ in magnesium. Scattering by other atoms within that distance must be too weak to disturb it. In solid magnesium a multiple-scattering estimate gives a squared transverse momentum of order $10^{-5}m^2$ over 20 bohr; for equal sharing it reaches $m^2$ within $1/\delta$ only at energies of a few hundred TeV. Since $1/\delta$ grows with energy, the formulas for an isolated atom do not by themselves guarantee the $9/7$ ratio in dense matter at arbitrarily high energy.

\section*{Computed values}
\begin{verbatim}
Mg nuclear charge Z: 12
Z alpha: 0.0876
Mg RHF/def2-TZVP energy: -199.6066 hartree
integrated electron number: 12.000000
screening length a: 0.2007 bohr
m a: 27.51
ln(m a): 3.3145
Lam = 1 + ln(m a): 4.3145
exp(Lam) Z^(1/3): 171.2
log constant of D integral: 1.0833 (13/12 = 1.0833)
log constant of S integral: 0.8333 (5/6 = 0.8333)
crossed trace / direct pair spin sum: 1.0000000000
test energy: 50000 m = 25.55 GeV
pair x=0.1127: full tree 3.7188, formula 3.7281 (units N)
pair x=0.5000: full tree 2.8452, formula 2.8485 (units N)
pair x=0.8873: full tree 3.7188, formula 3.7281 (units N)
brems y=0.1127: y*dsigma/dy full tree 5.2515, formula 5.2577 (units N)
brems y=0.5000: y*dsigma/dy full tree 4.0054, formula 4.0105 (units N)
brems y=0.8873: y*dsigma/dy full tree 4.0478, formula 4.0576 (units N)
lower photon energy: 0.511 GeV
full tree / formula at x=0.5, lower energy: 0.9668
full tree / formula at x=0.5, test energy: 0.9988
photon energy for delta*a=0.01 at x=0.5: 2.81 GeV
leading-log sharing factor at x=0.00: 1.0000
leading-log sharing factor at x=0.10: 0.8800
leading-log sharing factor at x=0.25: 0.7500
leading-log sharing factor at x=0.50: 0.6667
leading-log fraction with one partner above 3/4: 0.5536
N = 4 alpha Z^2 r_e^2: 0.3338 barn
pair total / N: 3.3372
radiative loss integral / N: 4.3700
pair cross section per atom: 1.1139 barn
molar mass of Mg: 24.305 g/mol
radiation length X0 (model): 27.67 g/cm^2
photon conversion length (model): 36.23 g/cm^2
length ratio, formula with constants: 1.3095
length ratio, full tree spectra: 1.3101
length ratio, leading logarithm 9/7: 1.2857
\end{verbatim}
